## Power-law golden-rule rate for an ohmic bath

**Statement.** Two sites are coupled by $V=\hbar D/2$. Bath mode $j$ has frequency $\omega_j$ and Huang–Rhys factor $S_j$ between the sites. With $J(\omega)=\pi\hbar\sum_j\omega_j^2S_j\,\delta(\omega-\omega_j)=2\pi\hbar\kappa\omega e^{-\omega/\omega_c}$ and $\kappa>0$, the reorganisation energy is $\lambda=\sum_j\hbar\omega_jS_j=2\kappa\hbar\omega_c$. Let $E$ be the energy drop between the relaxed sites.

For $E=0$ and $k_BT\ll\hbar\omega_c$, the relaxation rate (forward plus backward) is

$$k_r=\frac{\sqrt\pi}{2}\frac{\Gamma(\kappa)}{\Gamma(\kappa+\frac12)}\frac{D^2}{\omega_c}\left(\frac{\pi k_BT}{\hbar\omega_c}\right)^{2\kappa-1}.$$

For $T=0$ and $E>0$, the forward rate is

$$k(E)=\frac{\pi D^2}{2\omega_c\Gamma(2\kappa)}\left(\frac{E}{\hbar\omega_c}\right)^{2\kappa-1}e^{-E/\hbar\omega_c}.$$

Premises: second order in $V$, a bath equilibrated on the initial site, $k_r\ll2\pi\kappa k_BT/\hbar$ in the first case and $\hbar k\ll E$ in the second.

**Smallest model, $T=0$.** Put the modes at $n\delta$ for every positive integer $n$, with $S_n=2\kappa q^n/n$, $q=e^{-a}$, $a=\delta/\omega_c$. At a bias of two quanta $\hbar\delta$, two modes can be excited: the first mode twice or the second once. The others contribute their ground-state overlap, so the Franck–Condon weight is

$$p_2=e^{-\sum_n S_n}\left(\frac{S_1^2}{2}+S_2\right)=(1-q)^{2\kappa}\kappa(2\kappa+1)q^2.$$

For $m$ quanta, $p_m=(1-q)^{2\kappa}q^m\,\Gamma(2\kappa+m)/[\Gamma(2\kappa)\,m!]$. Averaging the golden rule over a uniform bias spread of width $\hbar\delta$ about $m\hbar\delta$ gives $k_m=\pi D^2p_m/(2\delta)$.

**Numbers.** Take a model hydrogen defect at an oxygen trap in a niobium line, with assumed $\kappa=$ 0.055, $V=$ 0.05 meV, $\hbar\omega_c=$ 50 meV and $\hbar\delta=$ 1 meV.

| $m$ | $k_m$ (s⁻¹) | $k(m\hbar\delta)$ (s⁻¹) | ratio |
|---|---|---|---|
| 1 | 1.67 × 10⁹ | 1.77 × 10⁹ | 0.9464 |
| 2 | 9.09 × 10⁸ | 9.34 × 10⁸ | 0.9733 |
| 20 | 8.37 × 10⁷ | 8.40 × 10⁷ | 0.9964 |

At 20 K and zero bias, the continuous bath gives $k_r=$ 2.15 × 10¹⁰ s⁻¹, which is 0.0237 of $2\pi\kappa k_BT/\hbar$. Since $2\kappa-1=$ −0.890, $k_r$ falls as $T$ rises.

**Proof.** The forward rate is $\frac{D^2}{4}\int_{-\infty}^{\infty}e^{iEt/\hbar}C(t)\,dt$, where

$$C=\exp\left\{-2\kappa\int_0^\infty\frac{d\omega}{\omega}e^{-\omega/\omega_c}\left[\coth\frac{\hbar\omega}{2k_BT}(1-\cos\omega t)+i\sin\omega t\right]\right\}.$$

*Biased case.* At $T=0$,

$$C=(1+i\omega_ct)^{-2\kappa}=\frac{1}{\Gamma(2\kappa)}\int_0^\infty x^{2\kappa-1}e^{-x}e^{-ix\omega_ct}\,dx.$$

The time integral selects $x=E/\hbar\omega_c$ with factor $2\pi/\omega_c$, which gives $k(E)$.

*Symmetric case.* Shift the contour to $t=s-i\hbar/(2k_BT)$. With $\tau=k_BTs/\hbar$ and $\theta=k_BT/\hbar\omega_c$,

$$C=\left[\frac{\theta\,|\Gamma(\frac12+\theta+i\tau)|^2}{\Gamma(1+\theta)^2}\right]^{2\kappa}\to\left[\frac{\pi\theta}{\cosh\pi\tau}\right]^{2\kappa}\quad(\theta\to0).$$

Then $\int_{-\infty}^{\infty}\cosh^{-2\kappa}(\pi\tau)\,d\tau=\Gamma(\kappa)/[\sqrt\pi\,\Gamma(\kappa+\frac12)]$. Adding the equal backward rate gives $k_r$.

*Model against general law.* For the comb, $C=[(1-q)/(1-qe^{-i\delta t})]^{2\kappa}$, and its binomial series gives $p_m$. The gamma integral then yields, for every $m$ and $a$,

$$k_m=\frac{e^a-1}{a}\int_0^\infty\frac{y^me^{-y}}{m!}\,k\big(\hbar\omega_c(e^a-1)y\big)\,dy.$$

The model rate is thus the general law averaged over energy, times $(e^a-1)/a$. The weight in $y$ has mean and variance $m+1$. As $a\to0$ at fixed $E=m\hbar\delta$, the energy spread vanishes, the prefactor tends to 1, and $k_m\to k(E)$.